# Stored Holes and Depletion Charge in Schottky and Junction Diode Turn-Off

## What the dimensions allow

A diode does not block until charge has been removed from it, by the circuit or by recombination. The first step is to find which charges are involved. Two can be built from the quantities at hand.

The first belongs to the depletion layer. It can depend on the permittivity \(\varepsilon\), the donor charge density \(qN\) and a voltage \(U\). Write the charge per area as \(\varepsilon^\alpha(qN)^\beta U^\gamma\). Matching coulombs, volts and metres gives \(\alpha+\beta=1\), \(\gamma=\alpha\) and \(\alpha+3\beta=2\), so all three exponents are \(1/2\):

\[
Q_d\propto A\sqrt{\varepsilon qN\,U}.
\]

This holds while \(U\) is large compared with \(V_T=kT/q\). No lifetime and no forward current appear.

The second belongs to carriers that are injected and later recombine. A current \(I\) and a lifetime \(\tau\) give \(Q_s\propto I\tau\). The question is which diode has to remove which charge.

## What is compared

Both diodes use the same n-type silicon layer on an n+ substrate, with equal area \(A\), donor density \(N\) and layer width \(W\). One has a silicide Schottky contact, the other a p+ region. The forward current \(I_F\), the reverse supply \(V_R\) and the series resistor \(R\) are held fixed.

The diode voltage \(V\) and current \(i\) are positive in the forward direction. With \(Q_d>0\) the donor charge of the depletion layer, the opposite electrode carries \(-Q_d\), so charging it requires a current \(-dQ_d/dt\). Adding the other currents gives, for either diode,

\[
i=I_n(V)+\frac{dQ_s}{dt}+\frac{Q_s}{\tau}-\frac{dQ_d}{dt}.
\]

Here \(Q_s\) is the excess hole charge in the n layer and \(I_n\) is the electron current over the contact barrier. In the ideal junction diode \(I_n=0\), which ignores recombination in the p+ region. After switching, the circuit sets \(i=-(V_R+V)/R\). Turn-off is taken to end at \(V=-0.9V_R\), where the reverse current has fallen to \(0.1V_R/R\).

The example has \(N=2\times10^{16}\ \mathrm{cm^{-3}}\), \(W=20\ \mathrm{\mu m}\), \(A=0.01\ \mathrm{cm^2}\), \(\tau=1000\) ns, \(I_F=10\) mA, \(V_R=5\) V, \(R=500\ \Omega\), a barrier of 0.70 eV and a temperature of 300 K.

## First contribution: the depletion charge

Let \(\psi(x)\) be the upward band bending in volts, zero in the bulk and \(\psi_s=V_{bi}-V\) at the metal. Electrons in equilibrium with the bulk have density \(Ne^{-\psi/V_T}\), so Poisson's equation reads

\[
\psi''=\frac{qN}{\varepsilon}\left(1-e^{-\psi/V_T}\right).
\]

Multiply by \(\psi'\) and integrate from the bulk, where \(\psi=\psi'=0\):

\[
\frac{(\psi')^2}{2}=\frac{qN}{\varepsilon}\left(\psi-V_T+V_Te^{-\psi/V_T}\right).
\]

Gauss's law gives \(Q_d=A\varepsilon|\psi'(0)|\). At the forward voltage of the Schottky diode \(\psi_s\) is about nine times \(V_T\), so the exponential may be dropped:

\[
Q_d=K\sqrt{V_b-V},\qquad K=A\sqrt{2\varepsilon qN},\qquad V_b=V_{bi}-V_T .
\]

For the p+ junction I take \(V_b=V_{bi}-2V_T\), the second \(V_T\) being a rough allowance for the holes that spill over from the p+ side. At forward bias the spill-over is stronger than this, so the displacement charge found below for the junction is too small by several per cent.

With \(\varepsilon=11.7\varepsilon_0\), \(K=0.815\ \mathrm{nC\,V^{-1/2}}\). The Schottky diode has \(V_{bi}=0.513\) V and forward voltage \(V_F=0.284\) V, hence \(V_b=0.487\) V and

\[
\Delta Q_d=Q_d(-V_R)-Q_d(V_F)=0.815\left(\sqrt{5.487}-\sqrt{0.203}\right)=1.54\ \mathrm{nC}.
\]

A numerical solution of the full Poisson equation also gives 1.54 nC. The junction diode has \(V_{bi}=0.911\) V and \(V_F=0.705\) V, and needs 1.65 nC. At the Schottky diode's forward voltage, the larger built-in voltage alone would lower the charge by 0.19 nC; the larger forward voltage then raises it by 0.30 nC. In this approximation the displacement charges differ by 7%; the stronger spill-over roughly doubles that figure. Either way the difference is far too small to explain the difference in speed found below, which must come from elsewhere.

The time to supply this charge follows from \(dQ_d/dt=(V_R+V)/R\), with \(I_n\) and the holes left out. Put \(s=\sqrt{V_b-V}\) and \(a=\sqrt{V_b+V_R}\). Then \(Q_d=Ks\) and \(V_R+V=a^2-s^2\), so

\[
t_d=RK\int_{s_1}^{s_2}\frac{ds}{a^2-s^2}
=\frac{RK}{a}\left[\operatorname{artanh}\frac{s_2}{a}-\operatorname{artanh}\frac{s_1}{a}\right],
\]

where \(s_1=\sqrt{V_b-V_F}\) and \(s_2=\sqrt{V_b+0.9V_R}\). For the Schottky diode \(RK/a=174\) ns and the bracket is \(1.867-0.195=1.672\), giving \(t_d=291\) ns. The junction diode gives 293 ns.

## Second contribution: the stored holes

For low injection, with holes reflected at the n+ side, the steady excess density obeys \(Dp''=p/\tau\) and \(p'(W)=0\). With \(L=\sqrt{D\tau}\),

\[
p(x)=p_0\frac{\cosh[(W-x)/L]}{\cosh(W/L)},\qquad
p_0=\frac{n_i^2}{N}\left(e^{V/V_T}-1\right).
\]

The injected hole current and the stored charge are

\[
I_p=-qADp'(0)=\frac{qADp_0}{L}\tanh\frac WL,\qquad
Q_s=qA\int_0^Wp\,dx=qAp_0L\tanh\frac WL .
\]

Their ratio is \(Q_s/I_p=L^2/D=\tau\), whatever the layer width. The saturation density of the hole current is

\[
J_{0p}=\frac{qn_i^2L}{N\tau}\tanh\frac WL=1.45\times10^{-12}\ \mathrm{A/cm^2}.
\]

In the ideal junction diode the holes carry the whole forward current, so \(Q_s=I_F\tau=10\) nC, six times its displacement charge.

In the Schottky diode the same hole injection runs in parallel with thermionic electron emission, whose saturation density is \(J_{sn}=1.72\times10^{-5}\ \mathrm{A/cm^2}\). The hole fraction is

\[
\gamma=\frac{J_{0p}}{J_{0p}+J_{sn}}=8.4\times10^{-8},
\]

and the stored charge is \(\gamma I_F\tau=0.84\) fC. The silicon layer is the same. The metal contact, however, passes the required current at 0.284 V instead of 0.705 V, and at that voltage very few holes enter. The electrons that carry the current are majority carriers in the layer and leave no excess minority charge there.

## How the hole charge delays turn-off

While holes remain at the junction edge, \(p_0\) fixes \(V\) through a logarithm: halving \(p_0\) lowers \(V\) by only \(V_T\ln2=18\) mV. The diode therefore stays forward biased although its current has reversed, and the reverse current is nearly constant at

\[
I_R=\frac{V_R+V_F}{R}=11.4\ \mathrm{mA}.
\]

Leaving the displacement current to the next phase, the balance is \(dQ_s/dt+Q_s/\tau=-I_R\). With \(Q_s(0)=I_F\tau\),

\[
Q_s(t)=(I_F+I_R)\tau e^{-t/\tau}-I_R\tau .
\]

Setting this to zero gives the storage time

\[
t_s=\tau\ln\left(1+\frac{I_F}{I_R}\right)=1000\ln(1.876)=629\ \mathrm{ns}.
\]

The circuit extracts \(I_Rt_s=7.2\) nC; the other 2.8 nC recombines. Since \(\ln(1+y)<y\), the extracted part is smaller than \(I_F\tau\). In this formula, which leaves out the time holes need to diffuse to the junction, \(t_s\) tends to \(Q_s/I_R\) for \(I_R\gg I_F\), and extraction dominates. For \(I_R\ll I_F\), it tends to \(\tau\ln(I_F/I_R)\) and recombination removes most of the charge.

The charge-control estimates are thus \(t_s+t_d=922\) ns for the junction diode and \(t_d=291\) ns for the Schottky diode. A numerical solution of the hole diffusion equation, coupled to the depletion capacitance and the resistor, gives 968 ns and 290 ns, a ratio of 3.3. In that solution the junction diode is still at \(+0.67\) V after 300 ns, when the Schottky diode has reached \(-4.6\) V.

## Two smaller contributions

**Electron emission during switching.** At first \(I_n\) still flows forward in the Schottky diode, and \(dQ_d/dt=I_n+I_R\). It therefore helps to widen the depletion layer. With \(I_n=I_Fe^{(V-V_F)/V_T}\) and the capacitance \(C=K/(2s_1)=0.90\) nF held at its initial value, it supplies

\[
\int I_n\,dt=C\int_{-\infty}^{V_F}\frac{I_n\,dV}{I_n+I_R}
=CV_T\ln\left(1+\frac{I_F}{I_R}\right)\approx0.016\ \mathrm{nC},
\]

using the Schottky value \(I_R=10.6\) mA. This saves about 1.5 ns, which accounts for the small difference between the formula and the numerical time.

**Hole transit.** Charge control treats the hole charge as one reservoir, but holes must diffuse to the junction. If \(I_R\) is drawn evenly from the layer and \(p(0)\) has just reached zero, then \(p=(I_R/qAD)(x-x^2/2W)\). The charge still present is

\[
\frac{I_R}{D}\left(\frac{W^2}{2}-\frac{W^2}{6}\right)=I_R\frac{W^2}{3D}.
\]

With \(D=12\ \mathrm{cm^2/s}\), \(W^2/3D=111\) ns and about 1.3 nC remains. The depletion layer starts to widen while these holes are still arriving, so the two phases overlap. The numerical turn-off time is 5% longer than the formula. In a 5 µm layer the excess falls to 0.2%, as expected if transit is the cause. The estimate requires \(I_RW^2/3D\ll I_F\tau\), so it fails for a sufficiently strong reverse drive.

## When the advantage shrinks

The extracted hole charge equals the displacement charge when \(I_R\tau\ln(1+I_F/I_R)=\Delta Q_d\), or

\[
I_F^*=I_R\left[e^{\Delta Q_d/(I_R\tau)}-1\right]=1.8\ \mathrm{mA},
\]

with \(I_R\) and \(\Delta Q_d\) taken from the 10 mA case. At this current the diffusion solution extracts 1.98 times the displacement charge, close to the expected factor of two.

Two changes test the cause directly. With \(I_F\) reduced to 0.1 mA, the junction and Schottky diodes need 297 and 282 ns, a difference of about 6%. With \(I_F\) kept at 10 mA but the junction diode's lifetime cut to 1 ns, it needs 283 ns, close to the Schottky diode's 290 ns. In the model, removing the stored holes removes the delay, although the p+ junction is still there. This is a test of the cause, not a usable design: with the capture values given below, a 1 ns lifetime would need more traps than donors.

## Beside real devices

The barrier is roughly that of nickel silicide on n-type silicon. The current density, 1 A/cm², is far below that of power rectifiers, and a 20 µm layer is much thicker than the 0.60 µm depletion width at 5 V. A junction diode with a lifetime well below 1 µs would store less charge, which reduces the advantage found here. The peak field is 0.18 MV/cm, and the rough breakdown voltage of 26 V leaves a margin.

One approximation for the junction diode is that all recombination takes place in the n layer. For a rough 5 µm emitter, recombination in the p+ region adds 9% to the saturation current. If this added recombination stays proportional to \(Q_s\), charge control applies with the shorter lifetime \(\tau/1.09=917\) ns. The stored charge is then about \(10/1.09=9.2\) nC and the storage time \(917\ln(1.876)=577\) ns, some 50 ns less than before. The edge hole density is 17% of the donor density, so low injection is only approximate; at much higher current densities the linear diffusion model fails.

If one deep level with a capture cross-section of \(10^{-15}\ \mathrm{cm^2}\) and a carrier speed of \(10^7\) cm/s sets the lifetime, its density is 0.5% of the donors. Slow emission from these traps would then alter the depletion charge by a similarly small fraction.

For the Schottky diode the main cost is leakage. Barrier lowering by the image force is 48 meV at full reverse voltage, and the estimated leakage is 1.5 µA at 300 K, including a rough tunnelling factor of 1.4 (the exponential formula behind it is inaccurate when the factor is this small), but 1.1 mA at 400 K even without such a factor. The turn-off criterion corresponds to 1.0 mA. Within these rough inputs, the hot diode may remove its charge quickly and still not meet the criterion, because a steady current remains. The numerical output lists the remaining estimates.

## Calculated quantities

```
Temperature: 300 K
Donor density: 2e+16 cm^-3
Layer width: 20 um
Area: 0.01 cm^2
Hole diffusion constant: 12 cm^2/s
Hole lifetime: 1000 ns
Barrier: 0.7 eV
Forward current: 10 mA
Reverse supply: 5 V
Resistor: 500 ohm
Built-in voltage, Schottky: 0.5127 V
Built-in voltage, junction: 0.9108 V
Electron saturation density, Schottky: 1.72e-05 A/cm^2
Hole saturation density: 1.45e-12 A/cm^2
Forward voltage, Schottky: 0.2836 V
Forward voltage, junction: 0.7048 V
Initial reverse current, Schottky: 10.57 mA
Initial reverse current, junction: 11.41 mA
Hole current fraction, Schottky: 8.39e-08 (ratio)
Stored hole charge, Schottky: 0.839 fC
Stored hole charge, junction: 10 nC
Displacement charge, Schottky: 1.541 nC
Displacement charge, full Poisson: 1.541 nC
Displacement charge, junction: 1.652 nC
Extracted hole charge, formula: 7.181 nC
Total extracted, junction, formula: 8.833 nC
Total extracted, junction, diffusion: 8.719 nC
Total extracted, Schottky, diffusion: 1.527 nC
Storage time, formula: 629.4 ns
Depletion time, junction, formula: 292.5 ns
Turn-off, junction, formula: 921.9 ns
Turn-off, junction, diffusion: 968 ns
Turn-off, Schottky, formula: 290.9 ns
Turn-off, Schottky, diffusion: 289.5 ns
Turn-off ratio, diffusion: 3.34 
Junction V at 100, 300 ns: 0.692, 0.673 V
Schottky V at 100, 300 ns: -1.842, -4.555 V
Hole transit scale W^2/(3D): 111.1 ns
Formula shortfall at 20, 5 um: 5.00, 0.16 %
Junction turn-off with 1 ns lifetime: 283.2 ns
Turn-off at 0.1 mA, junction, Schottky: 297.4, 281.8 ns
Equal-charge forward current: 1.778 mA
Extracted/displacement charge there: 1.975 (ratio)
Junction edge holes/donors: 0.173 
Emitter/base saturation current: 0.09 (ratio)
Space-charge recombination/current: 0.0067 
Layer resistance voltage drop: 0.57 mV
Hole drift/diffusion, Schottky: 0.038 (ratio)
Dielectric relaxation time: 0.29 ps
Reverse depletion width: 0.596 um
Peak reverse field: 0.184 MV/cm
Rough breakdown voltage: 26 V
Image-force barrier lowering: 47.6 meV
Tunnelling leakage factor: 1.37 
Deep-trap/donor density: 0.005 (ratio)
Schottky leakage at 300 K: 1.5 uA
Schottky leakage at 400 K: 1.1 mA
```
